# Why Maxwell-Garnett theory has no percolation threshold for metal spheres: a numerical check

```python
"""Maxwell-Garnett (MG) dc conductivity of metal spheres in a host.

Result under test: for metal fraction f < 1,
  s_MG = s_h [s_m(1+2f)+2s_h(1-f)] / [s_m(1-f)+s_h(2+f)]
tends to s_h(1+2f)/(1-f), hence to zero, as the host conductivity s_h -> 0.
There is therefore no percolation threshold in f.
s_m: metal conductivity; s_h: host conductivity; f: metal volume fraction.
Independent checks: radial integration of a coated sphere, root finding for
Bruggeman's condition, and finite-volume solutions for actual geometries.
"""
import numpy as np
from scipy import constants as const
from scipy import ndimage, sparse
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def maxwell_garnett(inclusion, host, fraction):
    top = inclusion * (1 + 2 * fraction) + 2 * host * (1 - fraction)
    bottom = inclusion * (1 - fraction) + host * (2 + fraction)
    return host * top / bottom


def coated_sphere(core, shell, core_fraction):
    """Integrate potential u(r)cos(theta); outer radius is 1.

    Returns effective conductivity, core field and mean shell field.
    State: u and the continuous flux q = r^2 * conductivity * du/dr.
    """
    a = core_fraction ** (1 / 3)
    start = 0.05 * a
    state = [start, core * start**2]
    ends = []
    for s, r1, r2 in ((core, start, a), (shell, a, 1.0)):
        sol = solve_ivp(lambda r, y: [y[1] / (s * r * r), 2 * s * y[0]],
                        (r1, r2), state, method="DOP853",
                        rtol=1e-11, atol=1e-15)
        assert sol.success
        state = sol.y[:, -1]
        ends.append(state.copy())
    core_field = ends[0][0] / a
    mean_field = ends[1][0]
    shell_field = (mean_field - core_fraction * core_field) / (1 - core_fraction)
    return ends[1][1] / ends[1][0], core_field, shell_field


def plate_conductivity(sigma):
    """Finite-volume conductivity of a cube between plates normal to z."""
    n = sigma.shape[0]
    labels, _ = ndimage.label(sigma > 0)
    spanning = np.intersect1d(labels[:, :, 0], labels[:, :, -1])
    spanning = spanning[spanning > 0]
    if spanning.size == 0:
        return 0.0
    s = np.where(np.isin(labels, spanning), sigma, 0.0)
    active = s > 0
    count = int(active.sum())
    index = -np.ones(s.shape, dtype=int)
    index[active] = np.arange(count)
    diagonal = np.zeros(count)
    rows, cols, vals = [], [], []
    for axis in range(3):
        low = [slice(None)] * 3
        high = [slice(None)] * 3
        low[axis], high[axis] = slice(None, -1), slice(1, None)
        low, high = tuple(low), tuple(high)
        both = active[low] & active[high]
        i, j = index[low][both], index[high][both]
        s1, s2 = s[low][both], s[high][both]
        g = 2 * s1 * s2 / (s1 + s2)
        diagonal += np.bincount(i, g, count) + np.bincount(j, g, count)
        rows += [i, j]
        cols += [j, i]
        vals += [-g, -g]
    first, last = active[:, :, 0], active[:, :, -1]
    i_first, i_last = index[:, :, 0][first], index[:, :, -1][last]
    g_first, g_last = 2 * s[:, :, 0][first], 2 * s[:, :, -1][last]
    diagonal[i_first] += g_first
    diagonal[i_last] += g_last
    rhs = np.zeros(count)
    rhs[i_first] = g_first
    rows.append(np.arange(count))
    cols.append(np.arange(count))
    vals.append(diagonal)
    matrix = sparse.csr_matrix((np.concatenate(vals),
                                (np.concatenate(rows), np.concatenate(cols))),
                               shape=(count, count))
    # Conjugate gradients with diagonal preconditioning.
    v = np.zeros(count)
    residual = rhs.copy()
    z = residual / diagonal
    p = z.copy()
    rz = residual @ z
    target = 1e-8 * np.linalg.norm(rhs)
    for _ in range(5000):
        ap = matrix @ p
        step = rz / (p @ ap)
        v += step * p
        residual -= step * ap
        if np.linalg.norm(residual) < target:
            break
        z = residual / diagonal
        new = residual @ z
        p = z + (new / rz) * p
        rz = new
    current_in = np.sum(g_first * (1 - v[i_first]))
    current_out = np.sum(g_last * v[i_last])
    assert abs(current_in / current_out - 1) < 1e-4
    return current_in / n


# Coated sphere: field ratio and mixing formula, including large contrast.
for metal, host, f in ((10.0, 1.0, 0.2), (1.0, 1e-3, 0.6), (1.0, 0.1, 0.9)):
    s_eff, e_core, e_shell = coated_sphere(metal, host, f)
    assert abs(s_eff / maxwell_garnett(metal, host, f) - 1) < 1e-6
    assert abs(e_core / e_shell / (3 * host / (metal + 2 * host)) - 1) < 1e-6

print("Coated sphere, f=0.90, radial integration (s_m=1):")
for ratio in (1e-2, 1e-4, 1e-6):
    s_eff, e_core, e_shell = coated_sphere(1.0, ratio, 0.9)
    print(f" s_h/s_m={ratio:.0e}: s_eff/s_m={s_eff:.4e},"
          f" s_eff/s_h={s_eff/ratio:.4f},"
          f" J_metal/J_host={e_core/(ratio*e_shell):.5f}")
limit_factor = (1 + 2 * 0.9) / (1 - 0.9)
assert abs(s_eff / ratio / limit_factor - 1) < 1e-4
assert abs(e_core / (ratio * e_shell) - 3) < 1e-4
print(f" limiting factor (1+2f)/(1-f) = {limit_factor:.4f}")

# Half of the metal conductivity: a crossover close to f=1.
r = 1e-3
gap_fraction = 3 * r / ((1 - r) * (1 + 4 * r))
half_value = coated_sphere(1.0, r, 1 - gap_fraction)[0]
assert abs(half_value - 0.5) < 1e-6
print(f"Half-value point, s_h/s_m=1e-3: 1-f={gap_fraction:.6f},"
      f" integrated s_eff/s_m={half_value:.6f}")

# Exchanged roles: insulating core, metal shell.
for f in (0.1, 0.3, 0.6):
    swapped = coated_sphere(1e-9, 1.0, 1 - f)[0]
    assert abs(swapped / (2 * f / (3 - f)) - 1) < 1e-6
    print(f"Metal as host, f={f:.2f}: s_eff/s_m={swapped:.5f}")


def bruggeman(f, host):
    def mean_dipole(log_s):
        s = np.exp(log_s)
        return f * (1 - s) / (1 + 2 * s) + (1 - f) * (host - s) / (host + 2 * s)
    return np.exp(brentq(mean_dipole, np.log(host), 0.0, xtol=1e-13))


tiny = 1e-9
for f in (0.2, 0.3, 0.45, 0.6):
    value = bruggeman(f, tiny)
    expected = (3 * f - 1) / 2 if f > 1 / 3 else tiny / (1 - 3 * f)
    assert abs(value / expected - 1) < 1e-5
    print(f"Bruggeman, s_h/s_m=1e-9, f={f:.2f}: s_eff/s_m={value:.4e}")

# Simple cubic lattice: one sphere per cell, cell edge 1.
n = 48
x = (np.arange(n) + 0.5) / n - 0.5
distance = np.sqrt(x[:, None, None]**2 + x[None, :, None]**2 + x**2)
lattice = {}
for f in (0.20, 0.45):
    metal = distance < (3 * f / (4 * np.pi)) ** (1 / 3)
    actual = metal.mean()
    value = plate_conductivity(np.where(metal, 1e3, 1.0))
    mg = maxwell_garnett(1e3, 1.0, actual)
    lattice[f] = value / mg
    print(f"Cubic lattice, s_m/s_h=1000, f={actual:.4f}:"
          f" s_eff/s_h={value:.3f}, MG={mg:.3f}")
# Staircase surfaces on this grid cause errors of a few percent.
assert abs(lattice[0.20] - 1) < 0.05
assert lattice[0.45] > 1.05
separate = distance < 0.47
fused = distance < 0.53
s_separate = plate_conductivity(separate.astype(float))
s_fused = plate_conductivity(fused.astype(float))
assert s_separate == 0 and s_fused > 0.05
print(f"Cubic lattice, touching fraction pi/6 = {np.pi/6:.4f}")
print(f" s_h=0, separate, f={separate.mean():.3f}: s_eff/s_m={s_separate:.3f}")
print(f" s_h=0, fused, f={fused.mean():.3f}: s_eff/s_m={s_fused:.3f}")

# Random overlapping spheres, radius 3 voxels, in a perfect insulator.
rng = np.random.default_rng(12345)
radius = 3
offset = np.arange(-radius, radius + 1)
ball = (offset[:, None, None]**2 + offset[None, :, None]**2
        + offset**2 <= radius**2).sum()
boxes = 10
print(f"Random overlapping spheres, s_h=0, {boxes} boxes of {n}^3 voxels,"
      f" radius {radius}:")
for f in (0.10, 0.20, 0.25, 0.30, 0.35, 0.45, 0.60):
    probability = 1 - (1 - f) ** (1 / ball)
    spans, fractions, conductivities = 0, [], []
    for box in range(boxes):
        centres = rng.random((n + 2 * radius,) * 3) < probability
        far = ndimage.distance_transform_edt(~centres)
        metal = far[radius:-radius, radius:-radius, radius:-radius] < radius + 0.01
        labels, _ = ndimage.label(metal)
        common = np.intersect1d(labels[:, :, 0], labels[:, :, -1])
        spans += bool(np.any(common > 0))
        if f >= 0.45 and box < 3:
            fractions.append(metal.mean())
            conductivities.append(plate_conductivity(metal.astype(float)))
    print(f" target f={f:.2f}: spanning boxes={spans}")
    if f == 0.10:
        assert spans == 0
    if f >= 0.45:
        assert spans == boxes and min(conductivities) > 0
        mean_f, mean_s = np.mean(fractions), np.mean(conductivities)
        assert mean_s < 2 * mean_f / (3 - mean_f)
        print(f"  3-box mean: f={mean_f:.3f}, s_eff/s_m={mean_s:.3f}")

# Granular noble-metal/silica film; material inputs are rough typical values.
s_metal, s_host = 1e5, 1e-14          # S/cm
diameter, f_film = 5.0, 0.30         # nm, dimensionless
permittivity, temperature = 3.9, 300.0
barrier, mass_ratio = 4.0, 0.5       # eV, free-electron masses
breakdown, applied = 10.0, 0.01      # MV/cm
sphere_radius = diameter / 2
kappa = np.sqrt(2 * mass_ratio * const.m_e * barrier * const.e) / const.hbar * 1e-9
thermal = const.k * temperature / const.e
charging = const.e / (8 * np.pi * const.epsilon_0 * permittivity
                      * sphere_radius * 1e-9)


def cubic_gap(f):
    return diameter * ((np.pi / (6 * f)) ** (1 / 3) - 1)


def tunnel_conductivity(f):
    """Small-bias tunnelling through nearest gaps; result in S/cm."""
    s = cubic_gap(f)

    def integrand(rho):
        gap = s + 2 * (sphere_radius - np.sqrt(sphere_radius**2 - rho**2))
        return rho * kappa / gap * np.exp(-2 * kappa * (gap - s))

    area_factor = quad(integrand, 0, sphere_radius, epsabs=0, epsrel=1e-8)[0]
    conductance = const.e**2 / const.h * area_factor * np.exp(-2 * kappa * s)
    return conductance / (diameter + s) * 1e7


gap = cubic_gap(f_film)
leak = maxwell_garnett(s_metal, s_host, f_film)
tunnel = tunnel_conductivity(f_film)
activated = tunnel * np.exp(-charging / thermal)
# Narrow-gap estimate: effective area pi*R/(2*kappa) at the closest point.
narrow = (const.e**2 / const.h * kappa / (2 * np.pi * gap)
          * np.pi * sphere_radius / (2 * kappa) * np.exp(-2 * kappa * gap)
          / (diameter + gap) * 1e7)
assert abs(tunnel / narrow - 1) < 0.15
assert activated > leak
crossing = brentq(lambda f: np.log(tunnel_conductivity(f)) - charging / thermal
                  - np.log(maxwell_garnett(s_metal, s_host, f)), 0.03, 0.45)
coating = sphere_radius * s_host / s_metal
leak_frequency = s_host * 100 / (2 * np.pi * const.epsilon_0 * permittivity)
field_factor = (diameter + gap) / gap
print(f"Film inputs: s_m={s_metal:.0e} S/cm, s_h={s_host:.0e} S/cm,"
      f" d={diameter:.1f} nm, f={f_film:.2f}")
print(f" host permittivity={permittivity:.1f}, T={temperature:.0f} K,"
      f" barrier={barrier:.1f} eV, mass={mass_ratio:.1f} m_e")
print(f" MG leakage={leak:.3e} S/cm; MG static permittivity="
      f"{permittivity*(1+2*f_film)/(1-f_film):.2f}")
print(f" half-value coating thickness={coating:.2e} nm")
print(f" host leakage/displacement crossover={leak_frequency:.2e} Hz")
print(f" cubic gap={gap:.3f} nm; tunnel decay 2*kappa={2*kappa:.2f} 1/nm")
print(f" tunnelling without charging={tunnel:.2e} S/cm")
print(f" charging energy={charging:.4f} eV; kT={thermal:.4f} eV")
print(f" activated tunnelling={activated:.2e} S/cm;"
      f" ratio to MG={activated/leak:.1e}")
print(f" activated tunnelling equals MG leakage at f={crossing:.3f},"
      f" gap={cubic_gap(crossing):.2f} nm")
print(f" applied mean field={applied:.3f} MV/cm; voltage per period="
      f"{applied*0.1*(diameter+gap):.4f} V")
print(f" mean gap-axis field={applied*field_factor:.4f} MV/cm;"
      f" enhancement={field_factor:.2f}")
print(f" host breakdown={breakdown:.1f} MV/cm; film mean field then="
      f"{breakdown/field_factor:.2f} MV/cm")
print("all tests passed")
```

Running it gives:

```
Coated sphere, f=0.90, radial integration (s_m=1):
 s_h/s_m=1e-02: s_eff/s_m=2.1721e-01, s_eff/s_h=21.7209, J_metal/J_host=2.94118
 s_h/s_m=1e-04: s_eff/s_m=2.7919e-03, s_eff/s_h=27.9192, J_metal/J_host=2.99940
 s_h/s_m=1e-06: s_eff/s_m=2.7999e-05, s_eff/s_h=27.9992, J_metal/J_host=2.99999
 limiting factor (1+2f)/(1-f) = 28.0000
Half-value point, s_h/s_m=1e-3: 1-f=0.002991, integrated s_eff/s_m=0.500000
Metal as host, f=0.10: s_eff/s_m=0.06897
Metal as host, f=0.30: s_eff/s_m=0.22222
Metal as host, f=0.60: s_eff/s_m=0.50000
Bruggeman, s_h/s_m=1e-9, f=0.20: s_eff/s_m=2.5000e-09
Bruggeman, s_h/s_m=1e-9, f=0.30: s_eff/s_m=1.0000e-08
Bruggeman, s_h/s_m=1e-9, f=0.45: s_eff/s_m=1.7500e-01
Bruggeman, s_h/s_m=1e-9, f=0.60: s_eff/s_m=4.0000e-01
Cubic lattice, s_m/s_h=1000, f=0.2012: s_eff/s_h=1.767, MG=1.753
Cubic lattice, s_m/s_h=1000, f=0.4497: s_eff/s_h=4.196, MG=3.439
Cubic lattice, touching fraction pi/6 = 0.5236
 s_h=0, separate, f=0.435: s_eff/s_m=0.000
 s_h=0, fused, f=0.616: s_eff/s_m=0.336
Random overlapping spheres, s_h=0, 10 boxes of 48^3 voxels, radius 3:
 target f=0.10: spanning boxes=0
 target f=0.20: spanning boxes=0
 target f=0.25: spanning boxes=5
 target f=0.30: spanning boxes=8
 target f=0.35: spanning boxes=10
 target f=0.45: spanning boxes=10
  3-box mean: f=0.447, s_eff/s_m=0.099
 target f=0.60: spanning boxes=10
  3-box mean: f=0.601, s_eff/s_m=0.263
Film inputs: s_m=1e+05 S/cm, s_h=1e-14 S/cm, d=5.0 nm, f=0.30
 host permittivity=3.9, T=300 K, barrier=4.0 eV, mass=0.5 m_e
 MG leakage=2.286e-14 S/cm; MG static permittivity=8.91
 half-value coating thickness=2.50e-19 nm
 host leakage/displacement crossover=4.61e-03 Hz
 cubic gap=1.020 nm; tunnel decay 2*kappa=14.49 1/nm
 tunnelling without charging=1.39e-05 S/cm
 charging energy=0.0738 eV; kT=0.0259 eV
 activated tunnelling=8.01e-07 S/cm; ratio to MG=3.5e+07
 activated tunnelling equals MG leakage at f=0.177, gap=2.18 nm
 applied mean field=0.010 MV/cm; voltage per period=0.0060 V
 mean gap-axis field=0.0590 MV/cm; enhancement=5.90
 host breakdown=10.0 MV/cm; film mean field then=1.69 MV/cm
all tests passed
```
